# Force Noise and Self-Consistency Bias in Stochastic-Orbital DFT: test program

```python
# Result under test: in stochastic-orbital DFT with N random orbitals kept fixed
# during self-consistency, the force on an atom has
#   standard deviation  c / sqrt(N), with c independent of system size, and
#   bias                b / N, absent when the potential is held fixed.
# Symbols: P = Fermi occupation matrix, Q = sqrt(P), S = average of chi chi^T,
# Delta = S - 1, K = Hartree kernel, chi0 = density response to the potential,
# L = (1 - chi0 K)^-1, w = d v_ext / d X, W = L^T w (screened force field).
# Model: open chain of two-atom molecules on a grid, softened Coulomb forces,
# Hartree only, fixed chemical potential mu. Energies in eV, lengths in angstrom.
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.special import expit

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10          # e^2 (Gaussian), eV A
HB2M = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e20         # hbar^2/(2m), eV A^2
CELL, POINTS, BOND, SOFT, KT = 3.0, 4, 1.2, 0.8, 1.0
STEP = CELL / POINTS
CHARGE = 1.0


def external_potential(x, atoms):
    r = x[:, None] - atoms[None, :]
    return -CHARGE * E2 * np.sum(1 / np.sqrt(r**2 + SOFT**2), axis=1)


def nuclear_energy(atoms):
    r = atoms[:, None] - atoms[None, :]
    pair = CHARGE**2 * E2 / np.sqrt(r**2 + SOFT**2)
    return 0.5 * (pair.sum() - np.trace(pair))


def root_occupation(c, v):
    """Q = sqrt(f(H)) for one potential or a stack of potentials."""
    ham = c.kin + v[..., :, None] * np.eye(c.m)
    eps, psi = np.linalg.eigh(ham)
    root = np.sqrt(expit(-(eps - c.mu) / KT))
    return (psi * root[..., None, :]) @ np.swapaxes(psi, -1, -2)


def density_response(eps, psi, f):
    m = len(eps)
    gap = eps[:, None] - eps[None, :]
    slope = -f * (1 - f) / KT
    close = np.abs(gap) < 1e-6
    ratio = np.where(close, 0.5 * (slope[:, None] + slope[None, :]),
                     (f[:, None] - f[None, :]) / np.where(close, 1.0, gap))
    products = (psi[:, :, None] * psi[:, None, :]).reshape(m, m * m)
    return 2 * (products * ratio.ravel()) @ products.T


def build_chain(molecules):
    """Neutral self-consistent reference by damped Newton steps in (n, mu)."""
    c = SimpleNamespace(molecules=molecules, m=POINTS * molecules)
    m = c.m
    c.x = (np.arange(m) + 0.5) * STEP
    centres = (np.arange(molecules) + 0.5) * CELL
    c.atoms = (centres[:, None] + np.array([-BOND / 2, BOND / 2])).ravel()
    c.atom = 2 * (molecules // 2)
    t = HB2M / STEP**2
    c.kin = 2 * t * np.eye(m) - t * (np.eye(m, k=1) + np.eye(m, k=-1))
    c.K = E2 / np.sqrt((c.x[:, None] - c.x[None, :])**2 + SOFT**2)
    c.vext = external_potential(c.x, c.atoms)
    electrons = CHARGE * len(c.atoms)
    n = np.exp(-(c.x[:, None] - c.atoms)**2 / (2 * SOFT**2)).sum(axis=1)
    n *= electrons / n.sum()
    c.mu = None
    for _ in range(100):
        eps, psi = np.linalg.eigh(c.kin + np.diag(c.vext + c.K @ n))
        if c.mu is None:
            c.mu = 0.5 * (eps[molecules - 1] + eps[molecules])
        f = expit(-(eps - c.mu) / KT)
        residual = 2 * (psi**2) @ f - n
        chi0 = density_response(eps, psi, f)
        if np.abs(residual).max() < 1e-12 and abs(n.sum() - electrons) < 1e-10:
            break
        big = np.zeros((m + 1, m + 1))
        big[:m, :m] = np.eye(m) - chi0 @ c.K
        big[:m, m] = chi0.sum(axis=1)
        big[m, :m] = 1.0
        move = np.linalg.solve(big, np.append(residual, electrons - n.sum()))
        change = np.abs(c.K @ move[:m] - move[m]).max()
        scale = min(1.0, 3.0 / max(change, 1e-30))
        n = n + scale * move[:m]
        c.mu += scale * move[m]
    assert np.abs(residual).max() < 1e-10, "reference not converged"
    c.n, c.gap = n, eps[molecules] - eps[molecules - 1]
    c.v = c.vext + c.K @ n
    c.Q = root_occupation(c, c.v)
    c.P = c.Q @ c.Q
    c.L = np.linalg.inv(np.eye(m) - chi0 @ c.K)
    r = c.x - c.atoms[c.atom]
    c.w = -CHARGE * E2 * r / (r**2 + SOFT**2)**1.5
    c.W = c.L.T @ c.w
    d = c.atoms[c.atom] - c.atoms
    c.fnuc = CHARGE**2 * E2 * np.sum(d / (d**2 + SOFT**2)**1.5)
    c.force = c.fnuc - c.w @ n
    return c


def solve_stochastic(c, S, vext=None):
    """Self-consistent densities n = 2 diag(Q[n] S Q[n]) for a stack of S."""
    vext = c.vext if vext is None else vext
    n = np.tile(c.n, (len(S), 1))
    for _ in range(100):
        Q = root_occupation(c, vext + n @ c.K)
        residual = 2 * np.sum((Q @ S) * Q, axis=-1) - n
        n = n + residual @ c.L.T
        if np.abs(residual).max() < 1e-11:
            return n
    raise AssertionError("stochastic cycle not converged")


def off_diagonal_sum(A, B):
    return np.sum(A * B) - np.sum(np.diagonal(A, axis1=-2, axis2=-1)
                                  * np.diagonal(B, axis1=-2, axis2=-1))


def noise_coefficient(c, field):
    A = (c.Q * field) @ c.Q
    return np.sqrt(8 * off_diagonal_sum(A, A))


def bias_coefficient(c):
    """Curvature part and noise-feedback part of b, from response theory."""
    t = 0.01
    KL = c.K @ c.L
    cov_density = 8 * (c.P**2 - (c.Q**2) @ (c.Q**2).T)
    cov_v = KL @ cov_density @ KL.T
    size, modes = np.linalg.eigh(0.5 * (cov_v + cov_v.T))

    def weighted_density(v):
        return 2 * np.sum(root_occupation(c, v)**2, axis=-1) @ c.W
    second = (weighted_density(c.v + t * modes.T)
              + weighted_density(c.v - t * modes.T)
              - 2 * weighted_density(c.v)) / t**2
    curvature = -0.5 * size @ second
    unit = np.eye(c.m)
    D = (root_occupation(c, c.v + t * unit)
         - root_occupation(c, c.v - t * unit)) / (2 * t)
    X = (c.Q * c.W) @ D
    X = X + np.swapaxes(X, -1, -2)
    B = 2 * (c.Q[None, :, :] * KL[:, None, :]) @ c.Q
    return curvature, -4 * off_diagonal_sum(X, B)


def sample(c, orbitals, runs, rng):
    S = np.empty((runs, c.m, c.m))
    for k in range(runs):
        bits = rng.integers(0, 2, size=(c.m, orbitals), dtype=np.int8)
        chi = 2 * bits.astype(np.float32) - 1
        S[k] = (chi @ chi.T).astype(float) / orbitals
    force = c.fnuc - solve_stochastic(c, S) @ c.w
    delta = S - np.eye(c.m)
    linear = -2 * np.tensordot(delta, (c.Q * c.W) @ c.Q, axes=2)
    one_shot = -2 * np.tensordot(delta, (c.Q * c.w) @ c.Q, axes=2)
    return force, force - c.force - linear, one_shot


rng = np.random.default_rng(12345)
chains = {k: build_chain(k) for k in (6, 12, 24, 40)}
small = chains[6]
print(f"e^2 = {E2:.4f} eV A; hbar^2/(2m) = {HB2M:.4f} eV A^2")
print(f"molecule spacing {CELL} A, bond {BOND} A, grid step {STEP} A")
print(f"softening {SOFT} A, nuclear charge {CHARGE} e, kT = {KT} eV")

# Reference force against the derivative of the grand potential at fixed mu.
shift, omega = 0.002, []
for sign in (1, -1):
    atoms = small.atoms.copy()
    atoms[small.atom] += sign * shift
    vext = external_potential(small.x, atoms)
    n = solve_stochastic(small, np.eye(small.m)[None], vext)[0]
    eps = np.linalg.eigvalsh(small.kin + np.diag(vext + small.K @ n))
    omega.append(-2 * KT * np.logaddexp(0, -(eps - small.mu) / KT).sum()
                 - 0.5 * n @ small.K @ n + nuclear_energy(atoms))
force_fd = -(omega[0] - omega[1]) / (2 * shift)
assert abs(force_fd - small.force) < 1e-3
print(f"6 molecules: force {small.force:.5f} eV/A, "
      f"from grand potential {force_fd:.5f} eV/A")

# Size dependence of the noise coefficient.
print("Noise coefficients (times 1/sqrt(N)):")
c_size, count_size = {}, {}
for k, c in chains.items():
    c_size[k] = noise_coefficient(c, c.W)
    count_size[k] = noise_coefficient(c, np.ones(c.m))
    bare = noise_coefficient(c, c.w)
    bound = 2 * np.sqrt(c.n @ c.W**2)
    assert c_size[k] <= bound
    print(f" {k:2d} molecules: gap {c.gap:.3f} eV, c {c_size[k]:.4f} eV/A, "
          f"bound {bound:.4f} eV/A")
    print(f"    at fixed potential: c {bare:.4f} eV/A, "
          f"electron-count noise {count_size[k]:.3f} electrons")
assert abs(c_size[40] / c_size[24] - 1) < 0.03
assert abs(c_size[6] / c_size[40] - 1) < 0.20
assert abs(count_size[40] / count_size[12] / np.sqrt(40 / 12) - 1) < 0.05

# Bias coefficient from response theory at three sizes.
print("Bias coefficients (times 1/N), eV/A:")
b_size = {}
for k in (6, 12, 24):
    curvature, feedback = bias_coefficient(chains[k])
    b_size[k] = curvature + feedback
    print(f" {k:2d} molecules: curvature {curvature:.4f}, "
          f"feedback {feedback:.4f}, b {b_size[k]:.4f}")
assert abs(b_size[24] / b_size[12] - 1) < 0.15

# Brute force: complete self-consistent solutions for every perturbed pair.
s = 0.02
rows, cols = np.triu_indices(small.m, 1)
pair = np.zeros((len(rows), small.m, small.m))
index = np.arange(len(rows))
pair[index, rows, cols] = pair[index, cols, rows] = s
plus = small.fnuc - solve_stochastic(small, np.eye(small.m) + pair) @ small.w
minus = small.fnuc - solve_stochastic(small, np.eye(small.m) - pair) @ small.w
c_brute = np.sqrt(np.sum(((plus - minus) / (2 * s))**2))
b_brute = 0.5 * np.sum(plus + minus - 2 * small.force) / s**2
assert abs(c_brute / c_size[6] - 1) < 5e-3
assert abs(b_brute - b_size[6]) < 0.01 * abs(b_size[6])
print(f"Brute force, 6 molecules: c {c_brute:.4f} eV/A, b {b_brute:.4f} eV/A")

# Sampling. Tolerances: 4.5 standard errors plus the next order in 1/N.
runs = 800
print(f"Sampling, 6 molecules, {runs} runs per N (eV/A):")
for orbitals in (400, 1600, 6400):
    force, remainder, one_shot = sample(small, orbitals, runs, rng)
    spread = force.std(ddof=1)
    predicted = c_size[6] / np.sqrt(orbitals)
    bias = remainder.mean()
    error = remainder.std(ddof=1) / np.sqrt(runs)
    fixed_error = one_shot.std(ddof=1) / np.sqrt(runs)
    assert abs(spread / predicted - 1) < 4.5 / np.sqrt(2 * runs) + 40 / orbitals
    assert (abs(orbitals * bias - b_size[6])
            < 4.5 * orbitals * error + 160 / orbitals * abs(b_size[6]))
    assert abs(one_shot.mean()) < 4.5 * fixed_error
    print(f" N={orbitals}: noise {spread:.5f}, predicted {predicted:.5f}")
    print(f"   bias {bias:.3e} +- {error:.1e}, "
          f"predicted {b_size[6] / orbitals:.3e}")
    print(f"   N*bias {orbitals * bias:.3f} +- {orbitals * error:.3f}; "
          f"fixed potential {one_shot.mean():.1e} +- {fixed_error:.1e}")

long_runs, orbitals = 120, 1600
force, _, _ = sample(chains[24], orbitals, long_runs, rng)
spread = force.std(ddof=1)
predicted = c_size[24] / np.sqrt(orbitals)
assert (abs(spread / predicted - 1)
        < 4.5 / np.sqrt(2 * long_runs) + 40 / orbitals)
print(f"Sampling, 24 molecules, N={orbitals}, {long_runs} runs: "
      f"noise {spread:.5f} eV/A, predicted {predicted:.5f} eV/A")
equal_runs = c_size[6]**2 * 400 / b_size[6]**2
print(f"Runs at N=400 for averaged noise to equal bias: {equal_runs:.0f}")
print("verified")
```

It prints:

```
e^2 = 14.3996 eV A; hbar^2/(2m) = 3.8100 eV A^2
molecule spacing 3.0 A, bond 1.2 A, grid step 0.75 A
softening 0.8 A, nuclear charge 1.0 e, kT = 1.0 eV
6 molecules: force -0.70820 eV/A, from grand potential -0.70823 eV/A
Noise coefficients (times 1/sqrt(N)):
  6 molecules: gap 2.111 eV, c 4.0548 eV/A, bound 10.1433 eV/A
    at fixed potential: c 11.5526 eV/A, electron-count noise 5.417 electrons
 12 molecules: gap 1.602 eV, c 4.0221 eV/A, bound 10.1169 eV/A
    at fixed potential: c 11.5264 eV/A, electron-count noise 7.665 electrons
 24 molecules: gap 1.386 eV, c 4.0121 eV/A, bound 10.1079 eV/A
    at fixed potential: c 11.5152 eV/A, electron-count noise 10.843 electrons
 40 molecules: gap 1.322 eV, c 4.0085 eV/A, bound 10.1047 eV/A
    at fixed potential: c 11.5108 eV/A, electron-count noise 13.999 electrons
Bias coefficients (times 1/N), eV/A:
  6 molecules: curvature -2.4353, feedback -1.0514, b -3.4867
 12 molecules: curvature -2.3385, feedback -1.0183, b -3.3568
 24 molecules: curvature -2.3267, feedback -1.0128, b -3.3395
Brute force, 6 molecules: c 4.0552 eV/A, b -3.4868 eV/A
Sampling, 6 molecules, 800 runs per N (eV/A):
 N=400: noise 0.19835, predicted 0.20274
   bias -8.511e-03 +- 6.8e-04, predicted -8.717e-03
   N*bias -3.404 +- 0.272; fixed potential -7.6e-03 +- 2.0e-02
 N=1600: noise 0.10035, predicted 0.10137
   bias -2.156e-03 +- 1.9e-04, predicted -2.179e-03
   N*bias -3.449 +- 0.296; fixed potential -3.3e-03 +- 1.0e-02
 N=6400: noise 0.05063, predicted 0.05069
   bias -5.398e-04 +- 4.4e-05, predicted -5.448e-04
   N*bias -3.455 +- 0.283; fixed potential -1.3e-03 +- 5.1e-03
Sampling, 24 molecules, N=1600, 120 runs: noise 0.09431 eV/A, predicted 0.10030 eV/A
Runs at N=400 for averaged noise to equal bias: 541
verified
```
